# Solution key: fixed occupations in metric-tensor strain perturbation theory

## Problem

Independent electrons at zero temperature occupy the bands of a crystal. Strain maps $r_a \to r_a+\sum_b\eta_{ab}r_b$. The primitive vectors are $\mathbf R_i$, with $\mathbf R_i\cdot\mathbf G_j=2\pi\delta_{ij}$, and $V$ is the cell volume. Derivatives are taken at $\eta=0$ with respect to the single element $\eta_{ab}$.

The model of Al is an empty fcc lattice (zero potential) with an assumed cubic edge of 4.0 Å and an assumed 3 electrons per atom. It is sheared at constant volume by

$$x\to e^{u}x,\qquad y\to e^{-u}y,\qquad z\to z .$$

Let $w(u)$ be the energy per volume and define $C'=\tfrac14\,w''(0)$. For a stress-free cubic crystal this equals $(C_{11}-C_{12})/2$.

* **(a)** State the strain perturbation and find where fixed occupations enter. (5 marks)
* **(b)** Find the deformation potentials and $C'$ at fixed occupations. (5 marks)
* **(c)** Derive the leading correction when the occupations may relax. (6 marks)
* **(d)** Evaluate the correction for the model. (4 marks)

## Solution

### (a) Where the assumption enters

In reduced coordinates the strain enters the kinetic energy through the metric alone:

$$\frac{\partial(\mathbf R_i\cdot\mathbf R_j)}{\partial\eta_{ab}}=R_{ia}R_{jb}+R_{ib}R_{ja},\qquad
\frac{\partial(\mathbf G_i\cdot\mathbf G_j)}{\partial\eta_{ab}}=-(G_{ia}G_{jb}+G_{ib}G_{ja}),\qquad
\frac{\partial V}{\partial\eta_{ab}}=V\delta_{ab}.$$

The reduced components of $\mathbf k$ are held fixed. With $\mathbf K=\mathbf k+\mathbf G$, the kinetic energy $\hbar^2K^2/2m$ therefore has the derivative

$$\frac{\partial T}{\partial\eta_{ab}}=-\frac{\hbar^2}{m}K_aK_b .$$

The perturbation is lattice periodic, so it couples states of the same reduced $\mathbf k$ only.

Let primes on $H$ denote derivatives with respect to $u$ at $u=0$. If the occupied states stay occupied, the energy $\mathcal E$ obeys

$$\frac{d^2\mathcal E}{du^2}=\sum_{\rm occ}\Big\{\langle\psi|H''|\psi\rangle+2\,\mathop{\rm stat}_{\chi}\big[\langle\chi|H-\varepsilon|\chi\rangle+\langle\chi|H'|\psi\rangle+\langle\psi|H'|\chi\rangle\big]\Big\},$$

where "stat" means the stationary value and $\chi$ is orthogonal to all occupied states at the same $\mathbf k$.

**The assumption sits in the label "occ".** The sum runs over the states that were occupied before the strain. A gap between occupied and empty states justifies this for small $u$. Without a gap, electrons can lower the energy by moving from one $\mathbf k$ to another, and no $\chi$ describes that transfer.

### (b) Fixed occupations

Along the given path,

$$T(u)=\frac{\hbar^2}{2m}\left(K_x^2e^{-2u}+K_y^2e^{2u}+K_z^2\right).$$

The deformation potential for this shear is

$$d(\mathbf K)=T'(0)=-\frac{\hbar^2}{m}(K_x^2-K_y^2),$$

and the second derivative is

$$T''(0)=\frac{2\hbar^2}{m}(K_x^2+K_y^2).$$

At the zone-boundary points X the lowest level is $\varepsilon_X=\hbar^2(2\pi/a)^2/2m=$ 9.40 eV. The shifts for $u=$ 0.001 are:

| $\mathbf K\,a/2\pi$ | $d$ | $d$ (eV) | shift $ud$ (meV) |
|---|---|---|---|
| $(\pm1,0,0)$ | $-2\varepsilon_X$ | −18.8 | −18.8 |
| $(0,\pm1,0)$ | $+2\varepsilon_X$ | 18.8 | 18.8 |
| $(0,0,\pm1)$ | $0$ | 0 | 0 |

$H'$ multiplies each plane wave by a number. The terms linear in $\chi$ thus vanish, $\chi=0$ is stationary, and only $T''$ contributes.

The occupied states fill a sphere of radius $k_F=(3\pi^2n)^{1/3}$, where $n$ is the electron density and $\varepsilon_F=\hbar^2k_F^2/2m$. The average of $K_x^2+K_y^2$ over the sphere is $2k_F^2/5$. Hence

$$w''_{\rm fixed}=\frac85\,n\varepsilon_F,\qquad C'_{\rm fixed}=\frac25\,n\varepsilon_F .$$

### (c) Relaxed occupations

To first order, a state of energy $\varepsilon$ moves to $\varepsilon+ud$, and the Fermi level moves to $\mu=\varepsilon_F+u\mu_1$. A state is now filled if $\varepsilon<\varepsilon_F+A$, with $A=u(\mu_1-d)$.

Let $g$ be the density of states per volume at $\varepsilon_F$, both spins included, and let $\langle\cdot\rangle$ be the average over the Fermi surface weighted by the density of states. Conservation of the electron number requires $\langle A\rangle=0$, so $\mu_1=\langle d\rangle$.

Because the number is conserved, energies may be counted from $\mu$. With $x=\varepsilon-\varepsilon_F$, a state in the reoccupied shell has energy $x-A$ relative to $\mu$. For either sign of $A$ the refilling contributes

$$\int_0^A(x-A)\,dx=-\frac{A^2}{2}.$$

The leading correction is therefore

$$\boxed{\;\Delta w=-\frac{u^2}{2}\,g\,\big\langle(d-\langle d\rangle)^2\big\rangle,\qquad
\Delta C'=-\frac g4\,\big\langle(d-\langle d\rangle)^2\big\rangle\;}$$

It is of the same order in $u$ as the elastic energy itself.

For the empty lattice, $n\propto\varepsilon_F^{3/2}$ gives $g=3n/2\varepsilon_F$. Exchanging $x$ and $y$ reverses $d$, so $\langle d\rangle=0$. With the unit vector $\hat{\mathbf K}=\mathbf K/K$,

$$\langle d^2\rangle=4\varepsilon_F^2\big\langle(\hat K_x^2-\hat K_y^2)^2\big\rangle=4\varepsilon_F^2\cdot\frac4{15}=\frac{16}{15}\varepsilon_F^2 .$$

This yields

$$\Delta C'=-\frac14\cdot\frac{3n}{2\varepsilon_F}\cdot\frac{16}{15}\varepsilon_F^2=-\frac25\,n\varepsilon_F=-C'_{\rm fixed}.$$

**The correction cancels the fixed-occupation result.** An independent argument confirms it: the sheared empty lattice holds free electrons at unchanged density, their ground state is again a sphere of radius $k_F$, and the energy does not change.

For a uniform dilation $\mathbf r\to e^u\mathbf r$ the deformation potential is $-\hbar^2K^2/m$, which equals $-2\varepsilon_F$ everywhere on the Fermi surface. Then $d-\langle d\rangle=0$, and the correction vanishes.

### (d) Size in the model

Four atoms per cubic cell give $n=4Z/a^3$, where $Z$ is the number of electrons per atom. The results are:

| Quantity | Value |
|---|---|
| $n$ | 188 nm⁻³ |
| $\varepsilon_F$ | 11.9 eV |
| $C'_{\rm fixed}$ | 144 GPa |
| $\Delta C'$ | −144 GPa |
| relaxed $C'$ | 0 |

For scale, the compiled room-temperature values for Al, $C_{11}=$ 106.75 GPa and $C_{12}=$ 60.41 GPa (listed by Blaschke), give $(C_{11}-C_{12})/2=$ 23.2 GPa. The magnitude of the model's correction is 6.20 times this value.

The share of electrons that moves is

$$\frac{1}{n}\cdot\frac{g\,u\,\langle|d|\rangle}{2}=\frac{2u}{\pi},$$

since $\langle|d|\rangle=8\varepsilon_F/3\pi$ and the factor $\tfrac12$ counts each transferred electron once. At $u=$ 0.001 the share is 6.37 × 10⁻⁴. A share proportional to $u$ gains an energy proportional to $u$, which produces the $u^2$ term in $\Delta w$.

**Final answer.** For this shear of the empty lattice, fixed occupations give $C'=\tfrac25n\varepsilon_F$. Relaxing the occupations adds $-\tfrac25n\varepsilon_F$, a correction of minus 100 percent.